**Landau levels of a two-dimensional electron: spacing and degeneracy**

In Hartree atomic units, an electron of effective mass $m$ in a perpendicular field $B$ has levels $(n+\tfrac12)\omega_c$ with $\omega_c=B/m$, and each level holds $B/2\pi$ states per area for one spin and one valley. For $m=0.5$ and 10 T the program prints a cyclotron energy of 2.3154 meV and a degeneracy of $2.4180\times10^{11}$ cm⁻². It asserts that the period of a classical orbit, integrated in SI units, gives the same cyclotron energy. It diagonalizes the one-dimensional Hamiltonian for two masses and two wave numbers, and asserts the level energies and the position of the orbit centre. On a lattice closed into a torus with 3, 5 and 8 flux quanta, it asserts that each of the three lowest levels holds that number of states. The level spacing there lies 0.8 to 2.2 per cent below $\omega_c$, within the asserted tolerance of 3 per cent for the finite lattice. A count of plane waves at zero field confirms, within 0.5 per cent, that the degeneracy divided by $\omega_c$ equals the zero-field density of states.

## Verification by program

```python
"""Landau levels of a two-dimensional electron in a perpendicular field.

Result under test, in Hartree atomic units (hbar = e = m_e = 1):
    cyclotron energy         omega = B / m,  levels (n + 1/2) * omega
    states per area, level   density = B / (2 pi), for one spin and one valley
B: magnetic field, m: effective mass, k: wave number along y.
The electron charge is -1, so the kinetic momentum is p + A, A = (0, B x).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal, eigvalsh

field_tesla = 10.0
mass = 0.5
field_unit = const.physical_constants["atomic unit of mag. flux density"][0]
bohr = const.physical_constants["Bohr radius"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]

B = field_tesla / field_unit
omega = B / mass
density = B / (2 * np.pi)
length = 1 / np.sqrt(B)
omega_mev = omega * hartree_ev * 1e3
density_cm2 = density / (bohr * 100) ** 2


# Classical orbit in SI units: the period is measured on the trajectory.
def acceleration(time, v):
    factor = -const.e * field_tesla / (mass * const.m_e)
    return [factor * v[1], -factor * v[0]]


def vx_zero(time, v):
    return v[0]


vx_zero.direction = -1
orbit = solve_ivp(acceleration, (0, 5e-12), [1e5, 0.0], events=vx_zero,
                  rtol=1e-10, atol=1e-4, max_step=1e-14)
crossings = orbit.t_events[0]
assert len(crossings) >= 2
period = crossings[1] - crossings[0]
classical_mev = const.hbar * 2 * np.pi / period / const.e * 1e3
assert abs(classical_mev / omega_mev - 1) < 1e-5


# One-dimensional Hamiltonian at fixed k, on a grid that does not follow k.
def strip_levels(m, k):
    x = np.linspace(-12 * length, 12 * length, 2401)
    h = x[1] - x[0]
    diagonal = 1 / (m * h**2) + (k + B * x) ** 2 / (2 * m)
    off_diagonal = np.full(len(x) - 1, -1 / (2 * m * h**2))
    energy, state = eigh_tridiagonal(diagonal, off_diagonal,
                                     select="i", select_range=(0, 2))
    centre = np.sum(x * state[:, 0] ** 2) / np.sum(state[:, 0] ** 2)
    return energy, centre


strip_results = {}
for m in (mass, 2 * mass):
    for k_scaled in (0.0, 3.0):
        k = k_scaled / length
        energy, centre = strip_levels(m, k)
        strip_results[m, k_scaled] = energy, centre
        # The grid error is of order (h / length)^2 = 1e-4.
        assert np.allclose(energy / (B / m), [0.5, 1.5, 2.5], rtol=2e-4)
        assert abs(centre + k / B) < 1e-3 * length


# Edge-free plane: square lattice closed into a torus, field through links.
def torus_levels(flux_quanta, n):
    side = np.sqrt(2 * np.pi * flux_quanta / B)
    a = side / n
    hop = 1 / (2 * mass * a**2)
    b = B * a**2
    H = np.zeros((n * n, n * n), dtype=complex)
    for ix in range(n):
        for iy in range(n):
            here = ix * n + iy
            right = ((ix + 1) % n) * n + iy
            up = ix * n + (iy + 1) % n
            seam = -b * n * iy if ix == n - 1 else 0.0
            H[here, here] = 4 * hop
            H[here, right] = -hop * np.exp(1j * seam)
            H[right, here] = np.conj(H[here, right])
            H[here, up] = -hop * np.exp(1j * b * ix)
            H[up, here] = np.conj(H[here, up])
    return eigvalsh(H), side


torus_rows = []
for flux_quanta in (3, 5, 8):
    energy, side = torus_levels(flux_quanta, 24)
    scaled = energy / omega
    counts = [int(np.sum((scaled > n) & (scaled < n + 1))) for n in range(3)]
    expected = density * side**2
    assert all(abs(c - expected) < 1e-6 for c in counts)
    lowest = scaled[scaled < 1]
    second = scaled[(scaled > 1) & (scaled < 2)]
    spacing = second.mean() - lowest.mean()
    # The lattice lowers the spacing by a few per cent at most.
    assert abs(spacing - 1) < 0.03
    assert np.ptp(lowest) < 1e-3
    torus_rows.append((flux_quanta, side, counts, spacing))

# Zero-field density of states from an explicit count of plane waves.
box = 200 * length
energy_limit = 20 * omega
j = np.arange(-300, 301)
wave = 2 * np.pi * j / box
kinetic = (wave[:, None] ** 2 + wave[None, :] ** 2) / (2 * mass)
dos_counted = np.sum(kinetic < energy_limit) / (box**2 * energy_limit)
dos_landau = density / omega
# The circle boundary of the count leaves an error well below 0.5 per cent.
assert abs(dos_counted / dos_landau - 1) < 5e-3

square_side = 10000.0
print(f"Effective mass: {mass:.2f} electron masses")
print(f"Magnetic field, input: {field_tesla:.1f} T")
print(f"Atomic unit of magnetic field: {field_unit:.5e} T")
print(f"Magnetic field B: {B:.5e} a.u.")
print(f"Magnetic length 1/sqrt(B): {length:.2f} bohr")
print(f"Cyclotron energy: {omega:.5e} hartree")
print(f"Cyclotron energy, converted: {omega_mev:.4f} meV")
print(f"Lowest level: {omega / 2:.5e} hartree")
print(f"Area per state in one level: {1 / density:.5e} bohr^2")
print(f"Degeneracy per area, one species: {density:.5e} bohr^-2")
print(f"Degeneracy per area, converted: {density_cm2:.4e} cm^-2")
print(f"Side of sample square: {square_side:.0f} bohr")
print(f"States per level in that square: {density * square_side**2:.1f}")
print(f"Classical orbit, hbar*frequency: {classical_mev:.4f} meV")
for (m, k_scaled), (energy, centre) in strip_results.items():
    ratios = ", ".join(f"{value:.4f}" for value in energy / (B / m))
    print(f"Strip, mass {m:.1f}, k*length {k_scaled:.0f}: E/(B/m) = {ratios};"
          f" centre/length = {centre / length:.3f}")
for flux_quanta, side, counts, spacing in torus_rows:
    print(f"Torus, {flux_quanta} flux quanta, side {side:.1f} bohr: "
          f"states in levels 0,1,2 = {counts}; "
          f"spacing/omega = {spacing:.4f}")
print(f"Zero-field density of states, counted: {dos_counted:.5f} "
      "per hartree bohr^2")
print(f"Degeneracy / cyclotron energy: {dos_landau:.5f} per hartree bohr^2")
print("success")
```

It prints:

```
Effective mass: 0.50 electron masses
Magnetic field, input: 10.0 T
Atomic unit of magnetic field: 2.35052e+05 T
Magnetic field B: 4.25438e-05 a.u.
Magnetic length 1/sqrt(B): 153.31 bohr
Cyclotron energy: 8.50876e-05 hartree
Cyclotron energy, converted: 2.3154 meV
Lowest level: 4.25438e-05 hartree
Area per state in one level: 1.47687e+05 bohr^2
Degeneracy per area, one species: 6.77106e-06 bohr^-2
Degeneracy per area, converted: 2.4180e+11 cm^-2
Side of sample square: 10000 bohr
States per level in that square: 677.1
Classical orbit, hbar*frequency: 2.3154 meV
Strip, mass 0.5, k*length 0: E/(B/m) = 0.5000, 1.5000, 2.5000; centre/length = -0.000
Strip, mass 0.5, k*length 3: E/(B/m) = 0.5000, 1.5000, 2.5000; centre/length = -3.000
Strip, mass 1.0, k*length 0: E/(B/m) = 0.5000, 1.5000, 2.5000; centre/length = -0.000
Strip, mass 1.0, k*length 3: E/(B/m) = 0.5000, 1.5000, 2.5000; centre/length = -3.000
Torus, 3 flux quanta, side 665.6 bohr: states in levels 0,1,2 = [3, 3, 3]; spacing/omega = 0.9918
Torus, 5 flux quanta, side 859.3 bohr: states in levels 0,1,2 = [5, 5, 5]; spacing/omega = 0.9864
Torus, 8 flux quanta, side 1087.0 bohr: states in levels 0,1,2 = [8, 8, 8]; spacing/omega = 0.9783
Zero-field density of states, counted: 0.07959 per hartree bohr^2
Degeneracy / cyclotron energy: 0.07958 per hartree bohr^2
success
```
